\section*{Lattice polaron shift from the Fr\"ohlich vertex, and the map from $\alpha$ to $\lambda$}

I want the energy that an electron on one lattice site gains when the polar lattice relaxes around it. I then want to write this energy in terms of the continuum coupling $\alpha$ and turn it into the lattice coupling $\lambda$.

\subsection*{Premises and conventions}

I use SI units, and $e>0$ is the elementary charge. The crystal has $N$ cells of volume $\Omega$, total volume $V=N\Omega$ and periodic boundaries, and $N\to\infty$ at the end. My premises are these.

\begin{enumerate}
\item There is one longitudinal optical branch with angular frequency $\omega$, the same for all wavevectors. The lattice is harmonic and couples linearly to the electronic charge density.
\item The medium is isotropic. Its relative permittivity is $\varepsilon_\infty$ with the ions clamped and $\varepsilon_s>\varepsilon_\infty$ with the ions relaxed. I use these two constants at every wavevector retained.
\item The $N$ wavevectors fill a sphere of radius $q_D$ instead of the Brillouin zone.
\item One electron moves on one orbital per cell. Its charge counts as a point charge at the site, so its form factor is one.
\end{enumerate}

I abbreviate
\begin{equation}
\eta=\frac{1}{\varepsilon_\infty}-\frac{1}{\varepsilon_s}>0 .
\label{eta}
\end{equation}
With the zero-point energy dropped, the Hamiltonian is
\begin{equation}
H=H_t+\hbar\omega\sum_{\mathbf q}b^\dagger_{\mathbf q}b_{\mathbf q}
+\frac{1}{\sqrt N}\sum_{\mathbf q}g(\mathbf q)\,n_{\mathbf q}
\left(b_{\mathbf q}+b^\dagger_{-\mathbf q}\right),
\label{ham}
\end{equation}
where $H_t$ is the hopping term and $n_{\mathbf q}=\sum_j e^{i\mathbf q\cdot\mathbf r_j}$ for charges at positions $\mathbf r_j$. Hermiticity requires $g(-\mathbf q)=g^*(\mathbf q)$. The factor $1/\sqrt N$ stands outside $g$, so $g$ is an energy that does not depend on $N$. I set $g(0)=0$, which corresponds to a uniform neutralising background.

\subsection*{Step 1: relaxation energy of fixed charges}

I hold the charges fixed and leave out $H_t$. Then $n_{\mathbf q}$ is a number, with $n_{-\mathbf q}=n^*_{\mathbf q}$. Relabelling $\mathbf q\to-\mathbf q$ in the creation term gives
\begin{equation}
H=\sum_{\mathbf q}\left[\hbar\omega\, b^\dagger_{\mathbf q}b_{\mathbf q}
+\frac{g(\mathbf q)n_{\mathbf q}b_{\mathbf q}+g^*(\mathbf q)n^*_{\mathbf q}b^\dagger_{\mathbf q}}{\sqrt N}\right].
\end{equation}
Each mode now stands by itself. I define the shifted operator
\begin{equation}
B_{\mathbf q}=b_{\mathbf q}+\frac{g^*(\mathbf q)n^*_{\mathbf q}}{\sqrt N\,\hbar\omega}.
\label{shift}
\end{equation}
The added term is a number, so $B_{\mathbf q}$ obeys the same commutation relations as $b_{\mathbf q}$. Completing the square gives
\begin{equation}
H=\hbar\omega\sum_{\mathbf q}B^\dagger_{\mathbf q}B_{\mathbf q}
-\frac{1}{N}\sum_{\mathbf q}\frac{|g(\mathbf q)|^2|n_{\mathbf q}|^2}{\hbar\omega}.
\label{square}
\end{equation}
The first term is non-negative and vanishes in the vacuum of the $B_{\mathbf q}$. The second term is therefore the ground-state energy, that is, the energy change due to lattice relaxation.

\subsection*{Step 2: fixing the vertex by electrostatics}

The same energy change follows from macroscopic electrostatics. The charge density is
\begin{equation}
\rho(\mathbf r)=-\frac{e}{V}\sum_{\mathbf q}n_{\mathbf q}e^{-i\mathbf q\cdot\mathbf r}.
\end{equation}
In a medium of permittivity $\varepsilon$, Poisson's equation divides each Fourier component by $\varepsilon_0\varepsilon q^2$ to give the potential $\phi$. The energy of the fixed charges in the linear medium is then
\begin{equation}
U(\varepsilon)=\frac12\int\rho\,\phi\,d^3r
=\sum_{\mathbf q\neq0}\frac{e^2|n_{\mathbf q}|^2}{2V\varepsilon_0\varepsilon q^2}.
\end{equation}
Releasing the ions changes $\varepsilon_\infty$ into $\varepsilon_s$ while the charges stay where they are:
\begin{equation}
U(\varepsilon_s)-U(\varepsilon_\infty)
=-\sum_{\mathbf q\neq0}\frac{e^2\eta}{2V\varepsilon_0q^2}|n_{\mathbf q}|^2 .
\label{du}
\end{equation}
The response is linear, so I can apply this comparison to each wavevector separately. Equating the coefficients of $|n_{\mathbf q}|^2$ in (\ref{square}) and (\ref{du}), with $V=N\Omega$, I obtain the Fr\"ohlich vertex
\begin{equation}
|g(\mathbf q)|^2=\frac{e^2\hbar\omega\,\eta}{2\Omega\varepsilon_0q^2}.
\label{vertex}
\end{equation}
Its phase drops out of everything below.

As a check I place two electrons a distance $d$ apart, which gives $|n_{\mathbf q}|^2=2+2\cos(\mathbf q\cdot\mathbf d)$. The cosine term in (\ref{square}) is the interaction mediated by the lattice. I replace the sum by an integral through
\begin{equation}
\frac1N\sum_{\mathbf q}\;\to\;\frac{\Omega}{(2\pi)^3}\int d^3q .
\label{sumint}
\end{equation}
The average of the cosine over directions is $\sin(qd)/(qd)$, so
\begin{equation}
W(d)=-\frac{e^2\eta}{2\pi^2\varepsilon_0}\int_0^{q_D}\frac{\sin(qd)}{qd}\,dq
\;\longrightarrow\;-\frac{e^2\eta}{4\pi\varepsilon_0d}
\qquad(q_Dd\to\infty).
\label{pair}
\end{equation}
The limit uses $\int_0^\infty(\sin x/x)\,dx=\pi/2$. Adding it to the clamped-ion repulsion $e^2/(4\pi\varepsilon_0\varepsilon_\infty d)$ leaves $e^2/(4\pi\varepsilon_0\varepsilon_sd)$. This is the Coulomb law of the relaxed medium, so the prefactor of the vertex is right.

\subsection*{Step 3: the shift of one electron on one site}

For one electron at site $\mathbf R$, $n_{\mathbf q}=e^{i\mathbf q\cdot\mathbf R}$ and $|n_{\mathbf q}|^2=1$. Equation (\ref{square}) gives the energy $-E_p$ with
\begin{equation}
E_p=\frac1N\sum_{\mathbf q}\frac{|g(\mathbf q)|^2}{\hbar\omega}.
\label{epsum}
\end{equation}
The cutoff follows from counting: the sphere must hold $N$ wavevectors. By (\ref{sumint}),
\begin{equation}
1=\frac{\Omega}{(2\pi)^3}\,\frac{4\pi q_D^3}{3}
\quad\Rightarrow\quad
q_D=\left(\frac{6\pi^2}{\Omega}\right)^{1/3}.
\label{qd}
\end{equation}
Inserting the vertex into (\ref{epsum}), I see the factor $q^2$ of the volume element cancel the $1/q^2$ of the vertex:
\begin{equation}
E_p=\frac{\Omega}{(2\pi)^3}\int_0^{q_D}4\pi q^2\,
\frac{e^2\eta}{2\Omega\varepsilon_0q^2}\,dq
=\frac{e^2q_D}{4\pi^2\varepsilon_0}
\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right).
\label{ep}
\end{equation}
The integrand is constant in $q$. A small sphere of radius $\delta$ around the origin therefore contributes in proportion to $\delta$, and leaving out the single point $\mathbf q=0$ costs nothing in the limit $N\to\infty$.

The shift contains neither the phonon frequency nor a band mass. It depends on the two permittivities and, through $q_D$, on the cell volume.

The energy $-E_p$ has two parts. By (\ref{shift}), the relaxed state has $\langle b_{\mathbf q}\rangle=-g^*(\mathbf q)n^*_{\mathbf q}/(\sqrt N\hbar\omega)$, so the mean number of phonons is
\begin{equation}
\sum_{\mathbf q}|\langle b_{\mathbf q}\rangle|^2
=\frac1N\sum_{\mathbf q}\frac{|g(\mathbf q)|^2}{(\hbar\omega)^2}
=\frac{E_p}{\hbar\omega}.
\label{cloud}
\end{equation}
The phonon term of $H$ thus costs $+E_p$, and the coupling term supplies $-2E_p$.

\subsection*{Step 4: what the spherical cutoff does for a cubic cell}

For a simple cubic lattice with $\Omega=a^3$, the Brillouin zone is a cube of edge $2\pi/a$. It has the same volume as the sphere. Where the cube sticks out of the sphere, $1/q^2<1/q_D^2$. Where the sphere sticks out of the cube, $1/q^2>1/q_D^2$. These two regions have equal volumes, so the sphere gives the larger integral.

To find the ratio I cut the cube into six pyramids with their tips at the origin. In the pyramid around $+q_z$ I set $q_x=uq_z$ and $q_y=vq_z$, so that $d^3q=q_z^2\,du\,dv\,dq_z$ and $q^2=q_z^2(1+u^2+v^2)$. Then
\begin{equation}
\int_{\rm cube}\frac{d^3q}{q^2}=\frac{6\pi}{a}J,
\qquad
J=\int_{-1}^{1}\!\int_{-1}^{1}\frac{du\,dv}{1+u^2+v^2}
=4\int_0^1\frac{\arctan\!\left(1/\sqrt{1+u^2}\right)}{\sqrt{1+u^2}}\,du .
\end{equation}
The sphere gives $4\pi q_D$. The ratio of the shifts is therefore
\begin{equation}
\frac{E_p^{\rm cube}}{E_p}=\frac{3J}{2q_Da},
\qquad q_Da=(6\pi^2)^{1/3},
\label{cube}
\end{equation}
and its value is 0.9844. I keep the sphere from here on.

\subsection*{Step 5: the continuum coupling $\alpha$}

For a band of mass $m$, before any dressing by phonons, I define the polaron length and the Fr\"ohlich constant by
\begin{equation}
r_p=\sqrt{\frac{\hbar}{2m\omega}},
\qquad
\alpha=\frac{e^2\eta}{4\pi\varepsilon_0\hbar}\sqrt{\frac{m}{2\hbar\omega}} .
\label{alpha}
\end{equation}
In the product $\alpha r_p$ the mass cancels, because the two square roots multiply to $1/(2\omega)$:
\begin{equation}
\alpha\,\hbar\omega\,r_p
=\frac{e^2\eta}{4\pi\varepsilon_0}\,\omega\,\frac{1}{2\omega}
=\frac{e^2\eta}{8\pi\varepsilon_0}.
\label{product}
\end{equation}
So $e^2\eta/(4\pi^2\varepsilon_0)=(2/\pi)\,\alpha\hbar\omega r_p$, and (\ref{ep}) becomes
\begin{equation}
E_p=\frac2\pi\,\alpha\,\hbar\omega\,q_Dr_p .
\label{epalpha}
\end{equation}

I check the convention for $\alpha$ against the weak-coupling energy of a mobile electron. By (\ref{product}), the vertex reads $|g(\mathbf q)|^2=4\pi\alpha(\hbar\omega)^2r_p/(\Omega q^2)$. For an electron at rest with the parabolic dispersion $\hbar^2k^2/(2m)$, emitting a phonon costs $\hbar\omega+\hbar^2q^2/(2m)=\hbar\omega(1+q^2r_p^2)$. Second-order perturbation theory then gives
\begin{equation}
\Delta E=-\frac1N\sum_{\mathbf q}\frac{|g(\mathbf q)|^2}{\hbar\omega(1+q^2r_p^2)}
=-\frac2\pi\,\alpha\hbar\omega\arctan(q_Dr_p).
\label{weak}
\end{equation}
For $q_Dr_p\to\infty$ this tends to $-\alpha\hbar\omega$, which is the meaning of $\alpha$ in the continuum. For $m\to\infty$ the length $r_p$ goes to zero while $\alpha r_p$ stays fixed, the arctangent tends to its argument, and $\Delta E\to-E_p$. One vertex thus yields both energies, and the recoil term $q^2r_p^2$ makes the difference between them.

\subsection*{Step 6: the cubic band and $\lambda$}

Now I take nearest-neighbour hopping $-t$ with $t>0$ on the simple cubic lattice. The band is
\begin{equation}
E(\mathbf k)=-2t\left(\cos k_xa+\cos k_ya+\cos k_za\right)
=-6t+ta^2k^2+O(k^4).
\end{equation}
It runs from $-6t$ to $6t$, so its half-width is $6t$. Comparing the quadratic term with $\hbar^2k^2/(2m)$ fixes the mass at the band bottom, which is the mass I use in $\alpha$ and $r_p$:
\begin{equation}
t=\frac{\hbar^2}{2ma^2}.
\label{hop}
\end{equation}
The polaron length in units of the lattice constant follows from (\ref{alpha}):
\begin{equation}
\frac{r_p^2}{a^2}=\frac{\hbar^2}{2ma^2}\,\frac1{\hbar\omega}=\frac{t}{\hbar\omega}
\quad\Rightarrow\quad
\frac{r_p}{a}=\sqrt{\frac{t}{\hbar\omega}} .
\label{rpa}
\end{equation}
I define the lattice coupling as the shift divided by the half-width. With (\ref{epalpha}) and (\ref{rpa}),
\begin{equation}
\lambda=\frac{E_p}{6t}
=\frac{\alpha\,q_Da}{3\pi}\,\frac{\hbar\omega}{t}\sqrt{\frac{t}{\hbar\omega}}
=\frac{\alpha\,q_Da}{3\pi}\sqrt{\frac{\hbar\omega}{t}} .
\label{lambda}
\end{equation}
For $\Omega=a^3$ the factor $q_Da/(3\pi)=(6\pi^2)^{1/3}/(3\pi)$ equals 0.414. At fixed $t$, $a$ and permittivities, $\alpha$ varies as $\omega^{-1/2}$. The square root in (\ref{lambda}) cancels this, so $\lambda$ does not depend on the phonon frequency, as $E_p/(6t)$ demands.

Two trial states of the full Hamiltonian show what $\lambda$ compares. In the first, the electron sits on one site and the lattice is relaxed around it. The hopping term moves the electron to another site, so its expectation value is zero and the energy is $-E_p$. In the second, the electron is in the Bloch state $\mathbf k=0$ and the phonons are in their vacuum. The coupling is linear in the phonon operators, so its expectation value is zero and the energy is $-6t$. The two energies cross at $\lambda=1$. By the variational principle the ground state lies at or below the lower of the two.

\subsection*{Numerical illustration: an electron in a model gate oxide}

I take a model gate oxide with a cubic perovskite cell and one conduction orbital per cell. All its parameters are assumed: lattice constant $a=$ 0.40 nm, $\varepsilon_\infty=$ 4.5, $\varepsilon_s=$ 20, $\hbar\omega=$ 50 meV and $t=$ 0.25 eV. The results belong to this model.

From (\ref{eta}) and (\ref{qd}), $\eta=$ 0.172 and $q_D=$ 9.74 nm$^{-1}$. Equation (\ref{ep}) gives
\begin{equation}
E_p=\mbox{0.769 eV},
\end{equation}
and (\ref{cloud}) gives a cloud of 15.4 phonons for the site-localised state. With the cubic zone instead of the sphere, (\ref{cube}) changes the shift to 0.757 eV.

For the continuum description, (\ref{hop}) gives $m=$ 0.952 electron masses and (\ref{rpa}) gives $r_p=$ 0.894 nm. Equation (\ref{alpha}) then yields $\alpha=$ 2.77. Inserting this into (\ref{lambda}), I find
\begin{equation}
\lambda=\mbox{0.513},
\end{equation}
which agrees with $E_p/(6t)$ computed directly from the permittivities.

Here $\lambda<1$, so the Bloch trial state lies below the site-localised one. Since $E_p$ does not contain $t$, I can lower the hopping at fixed $a$, $\varepsilon_\infty$ and $\varepsilon_s$ until the two trial energies meet. This happens at $t=E_p/6=$ 0.128 eV.